# Gaussian Multiphonon Line Shapes with Quantum Width Break Detailed Balance: a numerical check

```python
"""
Result under test: a Gaussian multiphonon line shape with the quantum phonon
variance gives emission/capture = exp(-E/kTeff), where
kTeff = (hw/2) coth(hw/2kT), while the exact ratio is exp(-E/kT).

Symbols: E trap depth (eV), hw phonon quantum (eV), S Huang-Rhys factor,
lam = S*hw relaxation energy, x = hw/kT, p = quanta given to the lattice
(+E/hw in capture, -E/hw in emission), W = probability of each p.
The exact side diagonalizes a displaced oscillator in a number basis.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import iv

KB = const.k / const.e          # eV/K
N_BASIS, N_INITIAL, N_FINAL = 320, 70, 200
quanta = np.arange(N_INITIAL + N_FINAL) - N_INITIAL


def squared_overlaps(S):
    """|<n|m'>|^2 between the two equal, mutually displaced oscillators."""
    n = np.arange(N_BASIS)
    off = -np.sqrt(S * n[1:])
    H = np.diag(n + S) + np.diag(off, 1) + np.diag(off, -1)
    energies, vectors = np.linalg.eigh(H)
    assert np.allclose(energies[:100], n[:100], atol=1e-8)
    return vectors**2


def distribution(F, x):
    """Thermal distribution of quanta given to the lattice; rows = initial."""
    W = np.zeros(N_INITIAL + N_FINAL)
    for n in range(N_INITIAL):
        weight = (1 - np.exp(-x)) * np.exp(-n * x)
        start = N_INITIAL - n
        W[start:start + N_FINAL] += weight * F[n, :N_FINAL]
    return W


def moments(W):
    mean = np.sum(quanta * W)
    return (mean, np.sum((quanta - mean)**2 * W),
            np.sum((quanta - mean)**3 * W))


def gaussian(p, mean, var):
    return np.exp(-(p - mean)**2 / (2 * var)) / np.sqrt(2 * np.pi * var)


def gaussian_rates(F, x, p):
    """Capture and emission weights from numerically summed moments."""
    mc, vc, _ = moments(distribution(F, x))
    me, ve, _ = moments(distribution(F.T, x))
    return gaussian(p, mc, vc), gaussian(-p, me, ve)


def kT_eff(hw, kT):
    return 0.5 * hw / np.tanh(0.5 * hw / kT)


def saddle(p, S, x):
    z = S / np.sinh(x / 2)
    r = np.sqrt(p**2 + z**2)
    exponent = p * x / 2 - S / np.tanh(x / 2) + r - p * np.arcsinh(p / z)
    return np.exp(exponent) / np.sqrt(2 * np.pi * r)


def bessel_weight(p, S, x):
    return (np.exp(p * x / 2 - S / np.tanh(x / 2))
            * iv(abs(p), S / np.sinh(x / 2)))


# Rough typical values for an electron trap in silicon nitride
E, hw, S, T = 1.2, 0.060, 15.0, 300.0
p0 = int(round(E / hw))
lam, kT = S * hw, KB * T
x = hw / kT
F = squared_overlaps(S)
W_cap, W_em = distribution(F, x), distribution(F.T, x)
cap, em = W_cap[N_INITIAL + p0], W_em[N_INITIAL - p0]

# Exact weights, symmetry of the line shape, and detailed balance
assert abs(W_cap.sum() - 1) < 1e-10
for p in (-20, -7, 0, 9, 20, 30):
    assert np.isclose(W_cap[N_INITIAL + p], bessel_weight(p, S, x),
                      rtol=1e-7, atol=0)
assert np.isclose(W_cap[N_INITIAL - p0] / cap, np.exp(-E / kT),
                  rtol=1e-7, atol=0)
assert np.isclose(em / cap, np.exp(-E / kT), rtol=1e-7, atol=0)

# Generating function: closed form and its mirror symmetry
n_bose = 1 / np.expm1(x)
M_a = np.sum(W_cap * np.exp(-0.3 * x * quanta))
M_b = np.sum(W_cap * np.exp(-0.7 * x * quanta))
lnM = S * ((n_bose + 1) * np.expm1(-0.3 * x) + n_bose * np.expm1(0.3 * x))
assert np.isclose(M_a, M_b, rtol=1e-8, atol=0)
assert np.isclose(np.log(M_a), lnM, rtol=1e-8)

# Cumulants in both directions
for W in (W_cap, W_em):
    mean, var, third = moments(W)
    assert np.isclose(mean, S, rtol=1e-8)
    assert np.isclose(var, S / np.tanh(x / 2), rtol=1e-8)
    assert np.isclose(third, S, rtol=1e-6)
sigma = hw * np.sqrt(moments(W_cap)[1])

# Main result at several temperatures and for another coupling strength
F_weak = squared_overlaps(5.0)
table = []
for temp in (300.0, 358.15, 423.15):
    xt = hw / (KB * temp)
    for overlaps in (F, F_weak):
        gc, ge = gaussian_rates(overlaps, xt, p0)
        assert np.isclose(np.log(ge / gc), -E / kT_eff(hw, KB * temp),
                          rtol=1e-7)
    gc, ge = gaussian_rates(F, xt, p0)
    Wt, Wr = distribution(F, xt), distribution(F.T, xt)
    true_ratio = Wr[N_INITIAL - p0] / Wt[N_INITIAL + p0]
    table.append((temp, kT_eff(hw, KB * temp) / KB, ge / gc / true_ratio))
g_cap, g_em = gaussian_rates(F, x, p0)
ratio_error = (g_em / g_cap) / (em / cap)
assert abs(g_cap / cap - 1) < 0.15 and g_em / em > 1e4

# Cures: saddle point in both directions; capture plus detailed balance
assert abs(saddle(p0, S, x) / cap - 1) < 0.005
assert abs(saddle(-p0, S, x) / em - 1) < 0.005
cured_em = g_cap * np.exp(-E / kT)
assert abs(cured_em / em - 1) < 0.15

# Classical width: detailed balance holds, but cold capture fails
x77 = hw / (KB * 77.0)
cap77 = distribution(F, x77)[N_INITIAL + p0]
classical77 = gaussian(p0, S, 2 * S / x77)
quantum77 = gaussian_rates(F, x77, p0)[0]
assert np.isclose(gaussian(-p0, S, 2 * S / x) / gaussian(p0, S, 2 * S / x),
                  np.exp(-E / kT), rtol=1e-9, atol=0)
assert classical77 / cap77 < 0.3 and abs(quantum77 / cap77 - 1) < 0.15


# Fermi-level depth below the band edge at which the trap is half filled
def half_filling_depth(k_cap, k_em):
    def excess(depth):
        f = 1 / (np.exp(depth / kT) + 1)
        return k_cap * f / (k_cap * f + k_em * (1 - f)) - 0.5
    return brentq(excess, 0.1, 2.0)


depth_true = half_filling_depth(cap, em)
depth_gauss = half_filling_depth(g_cap, g_em)
assert abs(depth_true - E) < 1e-6
assert abs(depth_gauss - E * kT / kT_eff(hw, kT)) < 1e-6


# Activation energy of the emission/capture ratio, by finite difference
def log_gauss_ratio(xx):
    gc_, ge_ = gaussian_rates(F, xx, p0)
    return np.log(ge_ / gc_)


h = 1e-3
act_gauss = -(log_gauss_ratio(x * (1 + h)) - log_gauss_ratio(x * (1 - h)))
act_gauss *= hw / (2 * h * x)
assert np.isclose(act_gauss, E / np.cosh(x / 2)**2, rtol=1e-4)

# Temperature at which the error of the ratio has fallen to a factor of two
T_two = brentq(lambda t: E / (KB * t) - E / kT_eff(hw, KB * t) - np.log(2),
               400, 2000)
x_two = hw / (KB * T_two)
W_two, R_two = distribution(F, x_two), distribution(F.T, x_two)
exact_log = np.log(R_two[N_INITIAL - p0] / W_two[N_INITIAL + p0])
log_error = log_gauss_ratio(x_two) - exact_log
high_T_law = E * hw**2 / (12 * (KB * T_two)**3)
assert abs(log_error - np.log(2)) < 1e-5
assert abs(high_T_law / log_error - 1) < 0.08

# Two modes with equal shares of the same relaxation energy
hw_a, hw_b = 0.030, 0.090
W_a = distribution(squared_overlaps(0.5 * lam / hw_a), hw_a / kT)
W_b = distribution(squared_overlaps(0.5 * lam / hw_b), hw_b / kT)
W_b_fine = np.zeros(3 * len(W_b))
W_b_fine[::3] = W_b
W_ab = np.convolve(W_a, W_b_fine)
origin = 4 * N_INITIAL
energy_ab = (np.arange(len(W_ab)) - origin) * hw_a
mean_ab = np.sum(energy_ab * W_ab)
var_ab = np.sum((energy_ab - mean_ab)**2 * W_ab)
kTeff_ab = var_ab / (2 * mean_ab)
p_ab = int(round(E / hw_a))
assert np.isclose(W_ab[origin - p_ab] / W_ab[origin + p_ab],
                  np.exp(-E / kT), rtol=1e-6, atol=0)
assert np.isclose(kTeff_ab, 0.5 * (kT_eff(hw_a, kT) + kT_eff(hw_b, kT)),
                  rtol=1e-7)

# Neglected effects. Field, permittivity and mass are rough values.
field, eps_r, mass = 1e8, 4.0, 0.5          # V/m, relative, electron masses
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_r)   # V m
lowering = np.sqrt(const.e * field / (np.pi * const.epsilon_0 * eps_r))
top = minimize_scalar(lambda r: coulomb / (r * 1e-9) + field * r * 1e-9,
                      bounds=(0.1, 20), method="bounded")
assert np.isclose(top.fun, lowering, rtol=1e-6)
E_low = E - lowering
error_low = np.exp(E_low / kT - E_low / kT_eff(hw, kT))

wkb = 4 * np.sqrt(2 * mass * const.m_e * const.e) / (3 * const.hbar * field)
best = minimize_scalar(lambda y: wkb * y**1.5 - y / kT,
                       bounds=(1e-4, E), method="bounded")
kappa = np.sqrt(2 * mass * const.m_e * const.e) / const.hbar
width_nm = best.x / field * 1e9
action = 2 * quad(lambda d: kappa * np.sqrt(max(best.x - field * d * 1e-9, 0))
                  * 1e-9, 0, width_nm)[0]
assert np.isclose(action, wkb * best.x**1.5, rtol=1e-5)
tunnel_gain = np.exp(-best.fun)

levels = np.arange(400) + 0.5
soft_factor = np.sum(np.exp(-x * levels)) / np.sum(np.exp(-0.9 * x * levels))
top_energy = 40 * kT
band_num = quad(lambda e: np.sqrt(e) * np.exp(-e / kT)
                * saddle((E + e) / hw, S, x), 0, top_energy)[0]
band_den = quad(lambda e: np.sqrt(e) * np.exp(-e / kT), 0, top_energy)[0]
band_factor = band_num / band_den / saddle(p0, S, x)
ten_years = 10 * const.year

print(f"trap depth E = {E:.2f} eV = {p0} quanta")
print(f"phonon quantum = {1e3*hw:.0f} meV, S = {S:.0f}")
print(f"relaxation energy = {lam:.2f} eV")
print(f"kT at 300 K = {1e3*kT:.2f} meV, hw/kT = {x:.3f}")
print(f"coth(hw/2kT) at 300 K = {1/np.tanh(x/2):.4f}")
print(f"Gaussian width sigma = {sigma:.4f} eV")
print(f"capture distance from centre = {(E-lam)/sigma:.2f} sigma")
print(f"emission distance from centre = {(E+lam)/sigma:.2f} sigma")
print(f"kTeff at 300 K = {1e3*kT_eff(hw, kT):.2f} meV")
for temp, teff, err in table:
    print(f"T = {temp:.2f} K: Teff = {teff:.1f} K, ratio error x{err:.3g}")
print(f"exact capture weight = {cap:.5f}")
print(f"Gaussian capture weight = {g_cap:.5f}")
print(f"exact emission weight = {em:.3e}")
print(f"Gaussian emission weight = {g_em:.3e}")
print(f"exact emission/capture = {em/cap:.3e}")
print(f"Gaussian emission/capture = {g_em/g_cap:.3e}")
print(f"capture, Gaussian/exact = {g_cap/cap:.4f}")
print(f"emission, Gaussian/exact = {g_em/em:.3e}")
print(f"emission by detailed balance/exact = {cured_em/em:.4f}")
print(f"capture, saddle/exact = {saddle(p0, S, x)/cap:.5f}")
print(f"emission, saddle/exact = {saddle(-p0, S, x)/em:.5f}")
print(f"half-filling depth, exact = {depth_true:.3f} eV")
print(f"half-filling depth, Gaussian = {depth_gauss:.3f} eV")
print(f"ratio activation energy, Gaussian = {act_gauss:.3f} eV")
print(f"true emission time assumed = {ten_years:.3e} s (10 years)")
print(f"Gaussian emission time = {ten_years*em/g_em:.0f} s")
print(f"ratio error is a factor 2 at T = {T_two:.0f} K")
print(f"hw/kT there = {x_two:.3f}")
print(f"log error there = {log_error:.4f}, high-T law {high_T_law:.4f}")
print(f"77 K capture, classical width/exact = {classical77/cap77:.4f}")
print(f"77 K capture, quantum width/exact = {quantum77/cap77:.4f}")
print(f"two modes: {1e3*hw_a:.0f} and {1e3*hw_b:.0f} meV, equal shares")
print(f"two-mode Teff at 300 K = {kTeff_ab/KB:.1f} K")
print("neglected effects at 300 K:")
print(f"field = {field/1e8:.1f} MV/cm, eps = {eps_r:.0f}, mass = {mass:.1f} me")
print(f"Coulomb barrier lowering = {lowering:.3f} eV")
print(f"emission gain, escape along the force, fixed capture = x{np.exp(lowering/kT):.2e}")
print(f"ratio error at lowered depth {E_low:.3f} eV = x{error_low:.3g}")
print(f"best tunnelling energy below edge = {best.x:.3f} eV")
print(f"exponential factor at that energy alone, fixed capture = x{tunnel_gain:.1f}")
print(f"10% softer filled-trap mode, E between well minima: ratio x{soft_factor:.3f}")
print(f"spin factor 2: level shift = {1e3*kT*np.log(2):.1f} meV")
print(f"band-electron spread: capture x{band_factor:.3f}")
print(f"0.1 eV shallower trap: ratio x{np.exp(0.1/kT):.1f}")
print("no test failed")
```

It prints:

```
trap depth E = 1.20 eV = 20 quanta
phonon quantum = 60 meV, S = 15
relaxation energy = 0.90 eV
kT at 300 K = 25.85 meV, hw/kT = 2.321
coth(hw/2kT) at 300 K = 1.2177
Gaussian width sigma = 0.2564 eV
capture distance from centre = 1.17 sigma
emission distance from centre = 8.19 sigma
kTeff at 300 K = 36.53 meV
T = 300.00 K: Teff = 423.9 K, ratio error x7.83e+05
T = 358.15 K: Teff = 464.4 K, ratio error x7.31e+03
T = 423.15 K: Teff = 514.6 K, ratio error x346
exact capture weight = 0.04434
Gaussian capture weight = 0.04709
exact emission weight = 3.074e-22
Gaussian emission weight = 2.555e-16
exact emission/capture = 6.932e-21
Gaussian emission/capture = 5.426e-15
capture, Gaussian/exact = 1.0619
emission, Gaussian/exact = 8.312e+05
emission by detailed balance/exact = 1.0619
capture, saddle/exact = 1.00180
emission, saddle/exact = 1.00180
half-filling depth, exact = 1.200 eV
half-filling depth, Gaussian = 0.849 eV
ratio activation energy, Gaussian = 0.391 eV
true emission time assumed = 3.154e+08 s (10 years)
Gaussian emission time = 379 s
ratio error is a factor 2 at T = 915 K
hw/kT there = 0.761
log error there = 0.6931, high-T law 0.7332
77 K capture, classical width/exact = 0.1210
77 K capture, quantum width/exact = 1.0707
two modes: 30 and 90 meV, equal shares
two-mode Teff at 300 K = 444.1 K
neglected effects at 300 K:
field = 1.0 MV/cm, eps = 4, mass = 0.5 me
Coulomb barrier lowering = 0.379 eV
emission gain, escape along the force, fixed capture = x2.37e+06
ratio error at lowered depth 0.821 eV = x1.07e+04
best tunnelling energy below edge = 0.285 eV
exponential factor at that energy alone, fixed capture = x39.5
10% softer filled-trap mode, E between well minima: ratio x0.865
spin factor 2: level shift = 17.9 meV
band-electron spread: capture x0.840
0.1 eV shallower trap: ratio x47.9
no test failed
```
